# Wigner Tunnelling and Zero-Point Corrections to Cavity Transition State Theory: a numerical check

```python
"""
Harmonic quantum transition state theory for one molecule and a cavity mode.

Result under test: the ratio (rate in cavity)/(rate outside) varies slowly
with cavity frequency wc and has no resonance at the well frequency w0.
Potential: U(x,q) = V(x) + (wc*q + d(x))**2/2, mass-weighted coordinates.
w0, wb : well and barrier frequencies of V;  g0, gb : d'(x) at well, saddle
L      : unstable frequency at the coupled saddle
Units: hbar = 1 and all energies and angular frequencies in cm^-1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm

temperature = 300.0
kT = const.k * temperature / (const.h * const.c * 100)
barrier = 4000.0
w0 = 1000.0
wb = w0 / np.sqrt(2)
g0, gb = 200.0, 300.0
a = np.sqrt(8 * barrier) / w0          # position of the minimum
v1 = 2 * np.pi * kT                    # first thermal (Matsubara) frequency
assert v1 > wb > gb


def V(x):
    return barrier * ((x / a)**2 - 1)**2


def d(x):
    return gb * x - (gb - g0) * x**3 / (3 * a**2)


def U(x, q, wc):
    return V(x) + 0.5 * (wc * q + d(x))**2


def hessian(curvatures, couplings, wc):
    n = len(curvatures)
    K = np.zeros((n + 1, n + 1))
    K[:n, :n] = np.diag(curvatures) + np.outer(couplings, couplings)
    K[:n, n] = K[n, :n] = wc * np.asarray(couplings)
    K[n, n] = wc**2
    return K


def log_2sinh(x):
    return x + np.log1p(-np.exp(-2 * x))


def log_rate(K_well, K_saddle, kT):
    """Log of the rate without exp(-E/kT), as a frequency in cm^-1."""
    well = np.sqrt(np.linalg.eigvalsh(K_well))
    ev = np.linalg.eigvalsh(K_saddle)
    assert ev[0] < 0 < ev[1]
    L = np.sqrt(-ev[0])
    stable = np.sqrt(ev[1:])
    return (np.log(L / (2 * np.sin(L / (2 * kT))))
            + np.sum(log_2sinh(well / (2 * kT)))
            - np.sum(log_2sinh(stable / (2 * kT))))


def log_ratio(wc, g0=g0, gb=gb, kT=kT, N=1):
    """Log of rate in cavity over rate outside; one of N molecules reacts."""
    cw = np.full(N, w0**2)
    cs = cw.copy()
    cs[0] = -wb**2
    gw = np.full(N, g0 / np.sqrt(N))
    gs = gw.copy()
    gs[0] = gb / np.sqrt(N)
    zero = np.zeros(N)
    inside = log_rate(hessian(cw, gw, wc), hessian(cs, gs, wc), kT)
    outside = log_rate(hessian(cw, zero, wc), hessian(cs, zero, wc), kT)
    return inside - outside


def unstable(wc, g=gb):
    """L, the square root of the positive root of the quadratic for L^2."""
    p = wc**2 + g**2 - wb**2
    return np.sqrt((-p + np.sqrt(p * p + 4 * wb**2 * wc**2)) / 2)


# Hessians of the full anharmonic potential by finite differences
h = 1e-4
for x, curv, g in ((a, w0**2, g0), (0.0, -wb**2, gb)):
    wc = 800.0
    q = -d(x) / wc
    f = lambda i, j: U(x + i * h, q + j * h, wc)
    xx = (f(1, 0) - 2 * f(0, 0) + f(-1, 0)) / h**2
    qq = (f(0, 1) - 2 * f(0, 0) + f(0, -1)) / h**2
    xq = (f(1, 1) - f(1, -1) - f(-1, 1) + f(-1, -1)) / (4 * h**2)
    assert np.allclose([[xx, xq], [xq, qq]], hessian([curv], [g], wc),
                       rtol=0, atol=5.0)

# Classical free energy along x is unchanged by the cavity
qgrid = np.linspace(-0.4, 0.4, 8001)
dq = qgrid[1] - qgrid[0]
weights = []
for x in (-a, -0.4 * a, 0.0, 0.7 * a, a):
    integral = np.sum(np.exp(-(U(x, qgrid, 800.0) - V(x)) / kT)) * dq
    weights.append(integral)
assert np.ptp(weights) < 1e-9 * weights[0]

# Classical recrossing factor from propagated thermal trajectories.
# Start on x=0; the sign of x at late time decides the outcome.
for wc, g in ((400.0, 300.0), (1000.0, 500.0)):
    K = hessian([-wb**2], [g], wc)
    G = np.block([[np.zeros((2, 2)), np.eye(2)], [-K, np.zeros((2, 2))]])
    row = expm(G * 30 / unstable(wc, g))[0]
    sigma = np.sqrt(row[1]**2 / wc**2 + row[2]**2 + row[3]**2)
    assert abs(row[2] / sigma - unstable(wc, g) / wb) < 1e-6

# Transmission of an inverted parabola (frequency 1) by wave propagation
for energy in (-0.3, 0.0, 0.4):
    X = 20.0
    k = np.sqrt(2 * energy + X * X)
    slope = X / (2 * k * k)            # k'/(2k) at +X, opposite at -X
    start = np.array([1 / np.sqrt(k), (1j * k - slope) / np.sqrt(k)])
    wave = solve_ivp(lambda x, y: [y[1], -(2 * energy + x * x) * y[0]],
                     (X, -X), start, method="DOP853",
                     rtol=1e-9, atol=1e-11).y[:, -1]
    incoming = abs(wave[1] - slope * wave[0] + 1j * k * wave[0])
    incoming /= 2 * np.sqrt(k)
    exact = 1 / (1 + np.exp(-2 * np.pi * energy))
    assert abs(1 / incoming**2 - exact) < 1e-3

# Thermal average of that transmission
u = wb / kT
average = quad(lambda e: np.exp(-e) / (1 + np.exp(-2 * np.pi * e / u)),
               -60, 60, points=[0], limit=300)[0]
tunnel_out = (u / 2) / np.sin(u / 2)
assert abs(average - tunnel_out) < 1e-6
us = 0.1
assert abs((us / 2) / np.sin(us / 2) - 1 - us**2 / 24) < us**4 / 500

# Well: diagonalize the coupled Hamiltonian in a number basis
nb = 24
wc = 900.0
low = np.diag(np.sqrt(np.arange(1, nb)), 1)
one = np.eye(nb)
number = np.diag(np.arange(nb) + 0.5)
pos = low + low.T
X_op = np.kron(pos, one) / np.sqrt(2 * w0)
Q_op = np.kron(one, pos) / np.sqrt(2 * wc)
H = w0 * np.kron(number, one) + wc * np.kron(one, number)
H = H + wc * g0 * X_op @ Q_op + 0.5 * g0**2 * X_op @ X_op
levels = np.linalg.eigvalsh(H)
sum_w = np.sqrt((w0 + wc)**2 + g0**2)
dif_w = np.sqrt((w0 - wc)**2 + g0**2)
assert abs(levels[0] - sum_w / 2) < 1e-5
assert abs(levels[2] - levels[1] - dif_w) < 1e-5
modes = np.array([sum_w + dif_w, sum_w - dif_w]) / 2
Z_formula = np.exp(-np.sum(log_2sinh(modes / (2 * kT))))
assert abs(np.sum(np.exp(-levels / kT)) / Z_formula - 1) < 1e-7

# Infinite product over thermal frequencies against normal modes
vn2 = (v1 * np.arange(1, 200001))**2
for wc in (200.0, 1000.0, 3000.0):
    A = g0**2 * vn2 / ((w0**2 + vn2) * (wc**2 + vn2))
    B = gb**2 * vn2 / ((vn2 - wb**2) * (wc**2 + vn2))
    product = np.sum(np.log1p(A) - np.log1p(B))
    direct = log_ratio(wc) - np.log(unstable(wc) / wb)
    assert abs(product - direct) < 1e-6      # truncation of the product

# High temperature: order hbar^2 has no wc, order hbar^4 has
for wc in (500.0, 1000.0, 2000.0):
    rest = []
    for hot in (3000.0, 6000.0):
        c2 = (g0**2 - gb**2) / 24
        c4 = (2 * w0**2 * g0**2 + g0**4 + 2 * wb**2 * gb**2 - gb**4
              + 2 * wc**2 * (g0**2 - gb**2)) / 2880
        full = log_ratio(wc, kT=hot) - np.log(unstable(wc) / wb)
        rest.append(full - c2 / hot**2 + c4 / hot**4)
    assert 60 < rest[0] / rest[1] < 68       # remainder is sixth order

# Slope bounds on a fine scan of the cavity frequency
x0, xb = w0 / (2 * kT), wb / (2 * kT)
bound_low = -g0**2 / (4 * w0**2) * (x0 / np.tanh(x0) - 1)
bound_high = (gb**2 / (4 * wb**2) * (1 - xb / np.tan(xb))
              + gb**2 / (4 * (wb**2 - gb**2)))
logs = np.linspace(np.log(50), np.log(20000), 1500)
scan = np.array([log_ratio(w) for w in np.exp(logs)])
slopes = np.diff(scan) / np.diff(logs)
assert bound_low < slopes.min() and slopes.max() < bound_high

# Branch points of L as a function of W = wc^2
y, W = sp.symbols("y W")
b, g = sp.symbols("b g", positive=True)
disc = sp.discriminant(y**2 + y * (W + g**2 - b**2) - b**2 * W, y)
assert sp.expand(disc - (W + (b + g)**2) * (W + (b - g)**2)) == 0

# Many molecules at fixed collective coupling
collective = {n: log_ratio(w0, N=n) for n in (1, 10, 100, 1000)}
assert abs(100 * collective[100] / (1000 * collective[1000]) - 1) < 0.01

# Separate contributions at wc = w0
wc = w0
L = unstable(wc)
S = wb * wc / L
sum_w, dif_w = np.sqrt(4 * w0**2 + g0**2), g0
wp, wm = (sum_w + dif_w) / 2, (sum_w - dif_w) / 2
qf = lambda w: log_2sinh(w / (2 * kT)) - np.log(w / kT)
part_recross = np.log(L / wb)
tunnel_in = (L / (2 * kT)) / np.sin(L / (2 * kT))
part_tunnel = np.log(tunnel_in / tunnel_out)
part_well = qf(wp) + qf(wm) - qf(w0) - qf(wc)
part_saddle = qf(wc) - qf(S)
total = part_recross + part_tunnel + part_well + part_saddle
assert abs(total - log_ratio(wc)) < 1e-10
zpe_well = (sum_w - w0 - wc) / 2
zpe_saddle = (S - wc) / 2

log_out = log_rate(hessian([w0**2], [0.0], wc),
                   hessian([-wb**2], [0.0], wc), kT)
rate_out = const.c * 100 * np.exp(log_out - barrier / kT)
rate_classical = const.c * 100 * w0 * np.exp(-barrier / kT)

print(f"temperature {temperature:.0f} K, kT = {kT:.3f} cm^-1")
print(f"barrier height E = {barrier:.0f} cm^-1")
print(f"w0 = {w0:.1f}, wb = {wb:.2f} cm^-1")
print(f"g0 = {g0:.1f}, gb = {gb:.1f} cm^-1")
print(f"first thermal frequency v1 = {v1:.1f} cm^-1")
print(f"classical TST rate outside = {rate_classical:.4e} s^-1")
print(f"quantum TST rate outside = {rate_out:.4e} s^-1")
print(f"tunnelling factor outside = {tunnel_out:.4f}")
print(f"Wigner 1+u^2/24 outside = {1 + u**2 / 24:.4f}")
print("At wc = w0:")
print(f" polaritons {wp:.2f} and {wm:.2f} cm^-1")
print(f" unstable L = {L:.2f}, stable S = {S:.2f} cm^-1")
print(f" tunnelling factor inside = {tunnel_in:.4f}")
print(f" Wigner 1+u^2/24 inside = {1 + (L / kT)**2 / 24:.4f}")
print(f" zero-point shift, well = {zpe_well:.3f} cm^-1")
print(f" zero-point shift, saddle = {zpe_saddle:.3f} cm^-1")
print(f" log part, recrossing = {part_recross:.5f}")
print(f" log part, tunnelling = {part_tunnel:.5f}")
print(f" log part, well quantum = {part_well:.5f}")
print(f" log part, saddle quantum = {part_saddle:.5f}")
print(f" log of rate ratio, total = {total:.5f}")
print(f" rate inside = {rate_out * np.exp(total):.4e} s^-1")
print("wc (cm^-1), splitting (cm^-1), L/wb, rate ratio:")
for wc in (100, 250, 500, 900, 1000, 1100, 2000, 4000, 8000, 20000):
    split = np.sqrt((w0 - wc)**2 + g0**2)
    print(f" {wc:6d} {split:9.1f} {unstable(wc) / wb:.5f}"
          f" {np.exp(log_ratio(wc)):.5f}")
print("slope d ln(ratio)/d ln(wc), scan 50 to 20000 cm^-1:")
print(f" smallest {slopes.min():.5f}, largest {slopes.max():.5f}")
steepest = np.exp((logs[:-1] + logs[1:]) / 2)[np.argmax(slopes)]
print(f" steepest rise at wc = {steepest:.0f} cm^-1")
print(f" proven bounds {bound_low:.5f} and {bound_high:.5f}")
print("N molecules, wc = w0: N, log ratio, N*log ratio:")
for n, value in collective.items():
    print(f" {n:5d} {value:.4e} {n * value:.5f}")
print("couplings proportional to wc: wc (cm^-1), rate ratio:")
for wc in (500, 900, 1000, 1100, 1500):
    s = wc / w0
    print(f" {wc:5d} {np.exp(log_ratio(wc, g0 * s, gb * s)):.5f}")
print("success")
```

Printed output:

```
temperature 300 K, kT = 208.510 cm^-1
barrier height E = 4000 cm^-1
w0 = 1000.0, wb = 707.11 cm^-1
g0 = 200.0, gb = 300.0 cm^-1
first thermal frequency v1 = 1310.1 cm^-1
classical TST rate outside = 1.3978e+05 s^-1
quantum TST rate outside = 5.4339e+05 s^-1
tunnelling factor outside = 1.7089
Wigner 1+u^2/24 outside = 1.4792
At wc = w0:
 polaritons 1104.99 and 904.99 cm^-1
 unstable L = 686.42, stable S = 1030.13 cm^-1
 tunnelling factor inside = 1.6507
 Wigner 1+u^2/24 inside = 1.4516
 zero-point shift, well = 4.988 cm^-1
 zero-point shift, saddle = 15.067 cm^-1
 log part, recrossing = -0.02969
 log part, tunnelling = -0.03467
 log part, well quantum = 0.02239
 log part, saddle quantum = -0.04369
 log of rate ratio, total = -0.08566
 rate inside = 4.9878e+05 s^-1
wc (cm^-1), splitting (cm^-1), L/wb, rate ratio:
    100     922.0 0.90789 0.84023
    250     776.2 0.91828 0.85128
    500     538.5 0.94074 0.87676
    900     223.6 0.96652 0.91125
   1000     200.0 0.97075 0.91791
   1100     223.6 0.97431 0.92388
   2000    1019.8 0.99013 0.95695
   4000    3006.7 0.99728 0.98032
   8000    7002.9 0.99930 0.99113
  20000   19001.1 0.99989 0.99676
slope d ln(ratio)/d ln(wc), scan 50 to 20000 cm^-1:
 smallest 0.00149, largest 0.06939
 steepest rise at wc = 873 cm^-1
 proven bounds -0.01438 and 0.10945
N molecules, wc = w0: N, log ratio, N*log ratio:
     1 -8.5658e-02 -0.08566
    10 -8.6341e-03 -0.08634
   100 -8.6409e-04 -0.08641
  1000 -8.6416e-05 -0.08642
couplings proportional to wc: wc (cm^-1), rate ratio:
   500 0.96749
   900 0.92726
  1000 0.91791
  1100 0.90893
  1500 0.87652
success
```
